# Spin and orbital degeneracy in the generalised Heikes formula

When electrons hop between ions of two valences, the Seebeck coefficient depends on how many states each valence has as well as on how many ions have it. This page derives that dependence from a hopping model and applies it to a model of Mg-doped CuRhO$_2$.

## Result

Let equivalent sites carry ions of valence $n$ or $n+1$, with multiplet degeneracies $g_n$ and $g_{n+1}$. Let $x$ be the fraction of these sites in the oxidised state $n+1$, with $0<x<1$. Then

$$
S=-\frac{k}{e}\ln\!\left[\frac{g_n}{g_{n+1}}\,\frac{x}{1-x}\right]
=\frac{k}{e}\ln\!\left[\frac{g_{n+1}}{g_n}\,\frac{1-x}{x}\right]. \tag{1}
$$

Here $k$ is the Boltzmann constant and $e>0$ the elementary charge, so that an electron has charge $-e$.

## Conventions

- $\phi$ is the electrostatic potential. $\bar\mu$ is the electrochemical potential of the electrons, with the electrostatic energy $-e\phi$ included.
- A voltmeter compares electrochemical potentials: $V=-\bar\mu/e$. Its terminals share one temperature, and its leads are taken to have zero Seebeck coefficient, so that $\bar\mu$ is constant along each lead.
- The Seebeck coefficient is defined at zero electric current by

$$
S=-\frac{dV}{dT}=\frac{1}{e}\frac{d\bar\mu}{dT}. \tag{2}
$$

With this sign, $S>0$ means that the hot end is at the lower voltage.

## Premises

1. **Two valences.** Each site is in state A (valence $n$) or state B (valence $n+1$). A has one electron more than B. Apart from this restriction the sites do not interact.
2. **Degenerate multiplets.** The $g_n$ states of A share one energy $E_A$, and the $g_{n+1}$ states of B share one energy $E_B$. In a real multiplet this requires splittings much smaller than $kT$.
3. **Equivalent sites.** At a given temperature and potential, all sites have the same $E_A$ and $E_B$.
4. **Local equilibrium.** Hopping is weak enough for each site to be described by its own states, occupied with the equilibrium probabilities at the local $T$ and $\bar\mu$.
5. **Neutrality.** The dopants are immobile and evenly distributed, and the material is locally neutral. Hence $x$ is the same at the hot and the cold end.
6. **Symmetric activation.** The energy needed for a hop is supplied in equal halves by the lattice at the two sites involved.

The energy of the electron that distinguishes A from B is

$$
u=E_A-E_B,
$$

which includes $-e\phi$ at the site.

## Step 1: electrochemical potential of the mixed-valence sites

Let B contain $N_0$ electrons, so that A contains $N_0+1$. In the grand canonical ensemble a state of energy $E$ with $N$ electrons has the weight $\exp[-(E-\bar\mu N)/kT]$. All states of a multiplet have equal weight, so their number multiplies it:

$$
\frac{p_A}{p_B}
=\frac{g_n\,e^{-[E_A-\bar\mu(N_0+1)]/kT}}{g_{n+1}\,e^{-[E_B-\bar\mu N_0]/kT}}
=\frac{g_n}{g_{n+1}}\,e^{(\bar\mu-u)/kT}. \tag{3}
$$

By definition $p_B=x$ and $p_A=1-x$. Solving (3) for $\bar\mu$ gives

$$
\bar\mu=u+kT\,\Lambda,\qquad
\Lambda=\ln\!\left[\frac{g_{n+1}}{g_n}\,\frac{1-x}{x}\right]. \tag{4}
$$

The degeneracy of the oxidised ion stands in the numerator. A larger $g_{n+1}$ favours state B, so a higher $\bar\mu$ is needed to keep the same fraction of sites in state A.

Since $x$ is uniform, $\Lambda$ is the same number everywhere in the sample. What remains is to find how $u$ varies along the temperature gradient when no current flows.

## Step 2: hopping rates between two sites

Take neighbouring sites 1 and 2 at temperatures $T_1$ and $T_2$, with electron energies $u_1$ and $u_2$. Write

$$
\Delta u=u_2-u_1,\qquad
\bar\beta=\frac12\left(\frac{1}{kT_1}+\frac{1}{kT_2}\right).
$$

An electron hopping from 1 to 2 turns site 1 from A into B and site 2 from B into A. The total energy changes by $-u_1+u_2=\Delta u$.

Let the barrier be $W+\Delta u/2$ for the forward hop and $W-\Delta u/2$ for the reverse hop, with $W>|\Delta u|/2$. The two barriers differ by $\Delta u$, as energy conservation demands. By premise 6 each lattice supplies half the barrier, with a Boltzmann factor at its own temperature. The product of the two factors for the forward hop is

$$
e^{-(W+\Delta u/2)/2kT_1}\;e^{-(W+\Delta u/2)/2kT_2}
=e^{-\bar\beta(W+\Delta u/2)}.
$$

The reverse hop has the factor $e^{-\bar\beta(W-\Delta u/2)}$.

The hop also depends on which members of the multiplets take part. Let $i$ label the $g_ng_{n+1}$ joint states with A on site 1 and B on site 2, and let $f$ label the $g_{n+1}g_n$ joint states with B on site 1 and A on site 2. The rate for $i\to f$ contains a factor $m_{fi}$ proportional to the squared modulus of a matrix element of the hopping operator. This operator is Hermitian, so the reverse process $f\to i$ has the same factor. Some $m_{fi}$ may vanish through selection rules, but at least one must be nonzero for hopping to occur. Define

$$
M=\sum_{i,f}m_{fi}>0 .
$$

Each state $i$ has probability $(1-x)x/(g_ng_{n+1})$, because sites are independent and each multiplet is evenly populated. Each state $f$ has the same probability, because $x$ is uniform. Summing over initial and final states gives the forward and reverse rates

$$
R_{12}=\frac{x(1-x)M}{g_ng_{n+1}}\,e^{-\bar\beta(W+\Delta u/2)},\qquad
R_{21}=\frac{x(1-x)M}{g_ng_{n+1}}\,e^{-\bar\beta(W-\Delta u/2)} .
$$

The net electron flow from 1 to 2 is therefore

$$
R_{12}-R_{21}=-\frac{2x(1-x)M}{g_ng_{n+1}}\,e^{-\bar\beta W}\sinh\!\left(\frac{\bar\beta\,\Delta u}{2}\right). \tag{5}
$$

The degeneracies and the selection rules enter both directions through the same prefactor. They affect the size of the flow, but not the condition under which it vanishes.

**Consistency check.** The rates must also balance in full equilibrium, where $T$ and $\bar\mu$ are uniform but $u_1$ and $u_2$ may differ. The occupations then differ as well, and (3) gives

$$
\frac{p_A(1)\,p_B(2)}{p_B(1)\,p_A(2)}=e^{\Delta u/kT}.
$$

The ratio of the forward to the reverse Boltzmann factor is $e^{-\Delta u/kT}$. The product of the two ratios is 1, so the net flow vanishes as required.

## Step 3: the open-circuit condition

Let temperature and $u$ vary along one direction of the sample. Equation (5) says that electrons flow towards lower $u$. If $u$ had a slope at some cross-section, all hops through that section would contribute net flow of the same sign, and the current could not be zero. Hence, at open circuit,

$$
\frac{du}{dT}=0 \tag{6}
$$

along the sample. Here $d/dT$ compares neighbouring positions with different temperatures.

A temperature difference alone drives no net hopping in this model: with uniform $x$ and $\Delta u=0$, equation (5) gives zero for any $T_1$ and $T_2$. The voltage comes from the term $kT\Lambda$ in the electrochemical potential.

## Step 4: the Seebeck coefficient

Differentiate (4) along the sample, using (6) and the uniformity of $\Lambda$:

$$
\frac{d\bar\mu}{dT}=k\Lambda .
$$

Insertion in (2) gives

$$
S=\frac{k}{e}\Lambda=\frac{k}{e}\ln\!\left[\frac{g_{n+1}}{g_n}\,\frac{1-x}{x}\right],
$$

which is (1). The barrier $W$ and the hopping strength $M$ have dropped out. Within the premises $S$ does not depend on temperature, so for ends at $T_h$ and $T_c$

$$
V_h-V_c=-S\,(T_h-T_c). \tag{7}
$$

## The same logarithm as an entropy

Consider $N$ sites, of which $K$ are oxidised. The number of ways to choose the oxidised sites and then a multiplet state on every site is

$$
\Omega(K)=\binom{N}{K}\,g_n^{\,N-K}\,g_{n+1}^{\,K}.
$$

Oxidising one more site changes the entropy $k\ln\Omega$ by

$$
k\ln\frac{\Omega(K+1)}{\Omega(K)}
=k\ln\!\left[\frac{g_{n+1}}{g_n}\,\frac{N-K}{K+1}\right]
\;\longrightarrow\; k\Lambda
\qquad (N\to\infty,\ K=xN).
$$

Thus $S$ is the entropy added per hole, divided by the hole charge $+e$. It splits into two parts:

$$
S=\underbrace{\frac{k}{e}\ln\frac{1-x}{x}}_{\text{arrangement of the valences}}
+\underbrace{\frac{k}{e}\ln\frac{g_{n+1}}{g_n}}_{\text{spin and orbital states}} . \tag{8}
$$

Two special fillings follow.

- At $x=1/2$ the first part vanishes, and $S=(k/e)\ln(g_{n+1}/g_n)$.
- $S$ changes sign at $x_0=g_{n+1}/(g_n+g_{n+1})$. There the entropy per site is stationary in $x$. Its second derivative, $-k/[x(1-x)]$, is negative, so the stationary point is a maximum.

## Degeneracies of a low-spin d$^6$/d$^5$ pair

In an octahedral field the d level splits into a lower t$_{2g}$ set of three orbitals and an upper e$_g$ set of two. With spin, t$_{2g}$ offers six one-electron states. In the low-spin configurations considered here, all d electrons occupy t$_{2g}$.

- **d$^6$, valence $3+$:** all six states are filled, which is possible in one way. Hence $g_3=1$.
- **d$^5$, valence $4+$:** one of the six states is empty, which is possible in six ways. Hence $g_4=6$, made up of three orbital choices times two spin choices.

Co$^{3+}$/Co$^{4+}$ and Rh$^{3+}$/Rh$^{4+}$ both have these electron counts. If both ions are low-spin and premise 2 holds for all six d$^5$ states, either pair gives $S=(k/e)\ln 6=$ 154 µV/K at $x=1/2$.

If instead spin–orbit coupling or a lower site symmetry leaves a doublet as the sole populated d$^5$ level, the same derivation applies with $g_4=2$. The Seebeck coefficient is then lower by $(k/e)\ln 3=$ 94.7 µV/K at every $x$.

## Numerical illustration: Mg-doped CuRhO$_2$

Write the composition as CuRh$_{1-y}$Mg$_y$O$_2$ with $y=$ 0.10. The model assumes Mg$^{2+}$ on Rh sites, fixed valences Cu$^{+}$ and O$^{2-}$, and no vacancies or interstitials. It also assumes low-spin Rh ions with $g_3=1$ and $g_4=6$, and that premises 1–6 hold for the Rh sites.

**From composition to $x$.** Let $h$ be the number of Rh$^{4+}$ ions per formula unit. Neutrality requires

$$
1+3(1-y-h)+4h+2y-4=0\quad\Rightarrow\quad h=y .
$$

Each Mg ion creates one Rh$^{4+}$ ion and also removes one Rh site. The fraction that enters (1) counts Rh sites, so

$$
x=\frac{h}{1-y}=\frac{y}{1-y},\qquad \frac{1-x}{x}=\frac{1-2y}{y}.
$$

For the chosen composition $x=$ 0.111.

**Seebeck coefficient.** With $k/e=$ 86.2 µV/K, the two parts of (8) are:

| Contribution | Expression | Value (µV/K) |
|---|---|---|
| Arrangement of Rh$^{3+}$ and Rh$^{4+}$ | $(k/e)\ln[(1-2y)/y]$ | 179 |
| Spin and orbital states | $(k/e)\ln 6$ | 154 |
| Total $S$ | $(k/e)\ln[6(1-2y)/y]$ | 334 |

The total is positive, because $x$ lies below the sign change at $x_0=6/7$.

**Voltage.** Let the cold end be at 600 K and the hot end at 610 K. Equation (7) then gives $V_h-V_c=$ −3.34 mV: the hot end is at the lower voltage.